# How a one-kelvin drift changes the flux of an effusion source: verification in Python

```python
# Result under test: the relative temperature slope of an effusion flux is
#     d ln J / dT = H/(k T^2) - 1/(2 T),
# about 2.2 per cent per kelvin for H = 2.8 eV and T = 1200 K.
# J: atoms per area and time through the opening; H: vaporisation enthalpy
# per atom at temperature T; k: Boltzmann constant; p: vapour pressure;
# m: atomic mass. Vapour is ideal and monatomic, and flow is collision-free.
# The independent road equates chemical potentials of a harmonic condensed
# phase and an ideal gas, then integrates the Maxwell velocity distribution.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

k = const.k
eV = const.e
k_eV = k / eV
T = 1200.0
H = 2.8                         # eV per atom
mass = 69.72 * const.atomic_mass # gallium
pressure = 1e-3 * const.torr     # rough gallium vapour pressure, Pa
radius = 0.01                    # opening radius, m
distance = 0.15                  # opening to substrate, m
lattice = 0.565e-9               # rough GaAs cubic cell edge, m


def flux_formula(p, temp):
    return p / np.sqrt(2 * np.pi * mass * k * temp)


def flux_quadrature(p, temp):
    """Mean outward velocity component times number density."""
    def weight(v):
        return np.exp(-mass * v * v / (2 * k * temp))
    top = 4000.0  # m/s, over ten thermal widths here
    outward = quad(lambda v: v * weight(v), 0, top,
                   epsabs=0, epsrel=1e-12, limit=200)[0]
    norm = 2 * quad(weight, 0, top, epsabs=0, epsrel=1e-12, limit=200)[0]
    return p / (k * temp) * outward / norm


def slope_formula(temp, enthalpy):
    return enthalpy / (k_eV * temp**2) - 1 / (2 * temp)


def finite_change(delta):
    hot = T + delta
    return np.sqrt(T / hot) * np.exp(H / k_eV * (1 / T - 1 / hot)) - 1


# Effusion law, and its temperature dependence at fixed pressure
J = flux_formula(pressure, T)
assert abs(flux_quadrature(pressure, T) / J - 1) < 1e-9
step = 0.1
fixed_p_slope = (np.log(flux_quadrature(pressure, T + step))
                 - np.log(flux_quadrature(pressure, T - step))) / (2 * step)
assert abs(fixed_p_slope + 1 / (2 * T)) < 1e-8


# Microscopic coexistence model; chemical potentials are in eV
def mu_condensed(temp, binding):
    theta = 200.0  # chosen vibrational temperature, K
    return -binding + 3 * k_eV * temp * np.log(1 - np.exp(-theta / temp))


def mu_gas(temp, log_p):
    wavelength = const.h / np.sqrt(2 * np.pi * mass * k * temp)
    return k_eV * temp * (log_p + 3 * np.log(wavelength)
                          - np.log(k * temp))


def enthalpy_from_mu(mu, temp):
    """h = -T^2 d(mu/T)/dT at fixed pressure."""
    d = 0.1
    return -temp**2 * (mu(temp + d) / (temp + d)
                       - mu(temp - d) / (temp - d)) / (2 * d)


gas_enthalpy = enthalpy_from_mu(lambda t: mu_gas(t, np.log(pressure)), T)
unbound_enthalpy = enthalpy_from_mu(lambda t: mu_condensed(t, 0.0), T)
binding = H - gas_enthalpy + unbound_enthalpy


def model_log_pressure(temp):
    return brentq(lambda lp: mu_gas(temp, lp) - mu_condensed(temp, binding),
                  -80, 80, xtol=1e-13, rtol=1e-14)


def model_flux(temp):
    return flux_quadrature(np.exp(model_log_pressure(temp)), temp)


model_H = (enthalpy_from_mu(lambda t: mu_gas(t, model_log_pressure(T)), T)
           - enthalpy_from_mu(lambda t: mu_condensed(t, binding), T))
pressure_slope = (model_log_pressure(T + step)
                  - model_log_pressure(T - step)) / (2 * step)
assert abs(pressure_slope / (model_H / (k_eV * T**2)) - 1) < 1e-6

slope = slope_formula(T, H)
model_slope = (np.log(model_flux(T + step))
               - np.log(model_flux(T - step))) / (2 * step)
assert abs(model_slope / slope - 1) < 1e-6
model_up = model_flux(T + 1) / model_flux(T) - 1
model_down = model_flux(T - 1) / model_flux(T) - 1
# Constant H omits a heat-capacity term of order 1e-7 over one kelvin.
assert abs(model_up - finite_change(1)) < 1e-6
assert abs(model_down - finite_change(-1)) < 1e-6
for change in (slope, model_up, -model_down):
    assert 0.0215 < change < 0.0225

# Temperature tolerance for one per cent flux error, tested with the model
tolerance = 0.01 / slope
assert abs(model_flux(T + tolerance) / model_flux(T) - 1.01) < 1e-4

# Cosine-emitting disc: sum ring contributions at the on-axis substrate
view = radius**2 / (radius**2 + distance**2)


def ring(r):
    separation = np.hypot(r, distance)
    cosine = distance / separation
    return (cosine**2 / (np.pi * separation**2)) * 2 * np.pi * r


view_numeric = quad(ring, 0, radius, epsabs=0, epsrel=1e-11)[0]
assert abs(view_numeric / view - 1) < 1e-9
substrate_flux = J * view
growth = substrate_flux * lattice**3 / 4
hour_thickness = growth * 3600
hour_error = hour_thickness * finite_change(1)

# Relative speed in the mean-free-path formula, tested by random sampling
rng = np.random.default_rng(4)
first = rng.normal(size=(300000, 3))
second = rng.normal(size=(300000, 3))
speed_ratio = (np.linalg.norm(first - second, axis=1).mean()
               / np.linalg.norm(first, axis=1).mean())
assert abs(speed_ratio - np.sqrt(2)) < 0.01  # sampling error

# Sizes of neglected effects, using rough material values
collision_diameter = 0.4e-9
density = pressure / (k * T)
free_path = 1 / (np.sqrt(2) * np.pi * collision_diameter**2 * density)
diameter_ratio = 2 * radius / free_path
density_slope = H / (k_eV * T**2) - 1 / T
collision_scale = diameter_ratio * density_slope
enthalpy_shift = k_eV * (T - 298.0)
heat_capacity_scale = enthalpy_shift / (k_eV * T**2)
expansion_coefficient = 3e-6
area_scale = 2 * expansion_coefficient
liquid_density = 5700.0
volume_ratio = mass / liquid_density * density

print(f"Source temperature: {T:.0f} K")
print(f"Vaporisation enthalpy: {H:.1f} eV per atom")
print(f"Boltzmann constant: {k_eV:.6e} eV/K")
print(f"Thermal energy kT: {k_eV*T:.5f} eV")
print(f"Ratio H/(kT): {H/(k_eV*T):.3f} (no unit)")
print(f"Vapour-pressure term: {100*H/(k_eV*T**2):.4f} %/K")
print(f"Fixed-pressure term: {-100/(2*T):.4f} %/K")
print(f"Total flux slope: {100*slope:.4f} %/K")
print(f"Flux slope from microscopic model: {100*model_slope:.4f} %/K")
print(f"Flux change for +1 K: {100*finite_change(1):.3f} %")
print(f"Flux change for -1 K: {100*finite_change(-1):.3f} %")
print(f"Model flux change for +1 K: {100*model_up:.3f} %")
print(f"Model flux change for -1 K: {100*model_down:.3f} %")
print(f"Temperature tolerance for 1 % flux: {tolerance:.3f} K")
print(f"Gallium atomic mass: {mass/const.atomic_mass:.2f} u")
print(f"Rough vapour pressure: {pressure/const.torr:.1e} Torr")
print(f"Opening radius: {100*radius:.1f} cm")
print(f"Opening-substrate distance: {100*distance:.1f} cm")
print(f"Rough GaAs cell edge: {lattice*1e9:.3f} nm")
print(f"Flux through opening: {J/1e4:.3e} atoms/(cm2 s)")
print(f"Geometric factor: {view:.5f} (no unit)")
print(f"Flux at substrate: {substrate_flux/1e4:.3e} atoms/(cm2 s)")
print(f"Growth rate: {growth*1e9:.4f} nm/s")
print(f"Growth rate, converted: {hour_thickness*1e6:.3f} um/h")
print(f"Extra thickness after 1 h at +1 K: {hour_error*1e9:.1f} nm")
print(f"Rough collision diameter: {collision_diameter*1e9:.1f} nm")
print(f"Mean free path: {free_path*100:.1f} cm")
print(f"Opening diameter/free path: {diameter_ratio:.3f} (no unit)")
print(f"Density slope: {100*density_slope:.4f} %/K")
print(f"Collision slope scale, coefficient 1: {100*collision_scale:.3f} %/K")
print(f"Enthalpy allowance from 298 K: {enthalpy_shift:.3f} eV")
print(f"Its effect on slope: {100*heat_capacity_scale:.3f} %/K")
print(f"Rough crucible expansion: {expansion_coefficient:.1e} 1/K")
print(f"Opening-area slope: {100*area_scale:.5f} %/K")
print(f"Rough liquid density: {liquid_density/1000:.1f} g/cm3")
print(f"Liquid/vapour volume per atom: {volume_ratio:.2e} (no unit)")
print("success")
```

It prints:

```
Source temperature: 1200 K
Vaporisation enthalpy: 2.8 eV per atom
Boltzmann constant: 8.617333e-05 eV/K
Thermal energy kT: 0.10341 eV
Ratio H/(kT): 27.077 (no unit)
Vapour-pressure term: 2.2564 %/K
Fixed-pressure term: -0.0417 %/K
Total flux slope: 2.2148 %/K
Flux slope from microscopic model: 2.2148 %/K
Flux change for +1 K: 2.238 %
Flux change for -1 K: -2.192 %
Model flux change for +1 K: 2.238 %
Model flux change for -1 K: -2.192 %
Temperature tolerance for 1 % flux: 0.452 K
Gallium atomic mass: 69.72 u
Rough vapour pressure: 1.0e-03 Torr
Opening radius: 1.0 cm
Opening-substrate distance: 15.0 cm
Rough GaAs cell edge: 0.565 nm
Flux through opening: 1.214e+17 atoms/(cm2 s)
Geometric factor: 0.00442 (no unit)
Flux at substrate: 5.374e+14 atoms/(cm2 s)
Growth rate: 0.2423 nm/s
Growth rate, converted: 0.872 um/h
Extra thickness after 1 h at +1 K: 19.5 nm
Rough collision diameter: 0.4 nm
Mean free path: 17.5 cm
Opening diameter/free path: 0.114 (no unit)
Density slope: 2.1731 %/K
Collision slope scale, coefficient 1: 0.249 %/K
Enthalpy allowance from 298 K: 0.078 eV
Its effect on slope: 0.063 %/K
Rough crucible expansion: 3.0e-06 1/K
Opening-area slope: 0.00060 %/K
Rough liquid density: 5.7 g/cm3
Liquid/vapour volume per atom: 1.63e-10 (no unit)
success
```
